# Spin-orbit splitting of the p-like valence-band edge

## Problem

At the centre of the Brillouin zone, $\mathbf k=0$, the valence-band edge of an unstrained cubic semiconductor (diamond or zinc-blende structure) has three degenerate orbitals $X,Y,Z$ when spin-orbit coupling is ignored. They can be chosen real and orthonormal. Under the rotations that leave the crystal unchanged about an atomic site, they transform like the coordinates $x,y,z$. With spin there are six states. All other bands are left out until part (e).

In atomic units the spin-orbit term of an electron with potential energy $V$ is

$$H_{\rm so}=\frac{\alpha^2}{4}\,\boldsymbol\sigma\cdot(\nabla V\times\mathbf p),$$

where $\alpha$ is the fine-structure constant, $\boldsymbol\sigma$ the vector of Pauli matrices and $\mathbf p=-i\nabla$. Below, $\mathbf L$ and $\mathbf S=\boldsymbol\sigma/2$ are measured in units of $\hbar$, so a coupling constant $\lambda$ multiplying $\mathbf L\cdot\mathbf S$ is an energy. Energies are electron energies; a hole has its lowest energy at the top of the valence band.

(a) Show that within the six states $H_{\rm so}=\lambda\,\mathbf L\cdot\mathbf S$, with $\mathbf L$ the angular-momentum matrices of $x,y,z$. What decides the sign of $\lambda$?

(b) Find the energies and their degeneracies. Which group of states is higher, and by how much?

(c) Find the eigenstates, the share of each orbital in them, and their total angular momentum.

(d) Let the orbital $Z$ be shifted by an energy $D$ relative to $X$ and $Y$. Find the new levels and their limits for small and large $|D|$.

(e) Evaluate the splitting for $\lambda=30$ meV (silicon-like) and $\lambda=200$ meV (germanium-like), and compare it with $k_BT$ at 300 K. Estimate what strain, finite $\mathbf k$ and a remote band do to the picture.

## Solution

### (a) The form of the coupling

Write $\mathbf A=\nabla V\times\mathbf p$, so that $H_{\rm so}=(\alpha^2/2)\,\mathbf S\cdot\mathbf A$. We need the matrix elements of $\mathbf A$ between the three orbitals.

*Diagonal elements.* The component $A_z=(\partial_xV)p_y-(\partial_yV)p_x$ is Hermitian: reversing the order of the factors produces the terms $-i\,\partial_y\partial_xV$ and $+i\,\partial_x\partial_yV$, which cancel. Since $\mathbf p=-i\nabla$, its elements between real functions are imaginary. A diagonal element of a Hermitian operator is real, so here it must vanish.

*Off-diagonal elements.* A half-turn about $z$ sends $X\to-X$, $Y\to-Y$, $Z\to Z$ and leaves $A_z$ unchanged. Then $\langle X|A_z|Z\rangle$ equals its own negative and vanishes, and so does $\langle Y|A_z|Z\rangle$. What remains is

$$\langle X|A_z|Y\rangle=-ia,\qquad \langle Y|A_z|X\rangle=+ia,$$

with $a$ real. The threefold rotation $x\to y\to z\to x$ gives the other components the same constant: $\langle Y|A_x|Z\rangle=\langle Z|A_y|X\rangle=-ia$.

Compare this with $L_z=-i(x\partial_y-y\partial_x)$ acting on the coordinates: $L_zx=iy$, $L_zy=-ix$, $L_zz=0$. The matrix of $L_z$ therefore has the element $-i$ between $x$ and $y$, and the other components follow cyclically. Hence $\mathbf A=a\mathbf L$ and

$$H_{\rm so}=\lambda\,\mathbf L\cdot\mathbf S,\qquad \lambda=\frac{\alpha^2a}{2}.$$

Inversion symmetry was not used, so the result covers zinc-blende III-V crystals. Nor was the potential assumed spherical. The matrices $\mathbf L$ act on the labels $X,Y,Z$; the true orbital angular momentum of a crystal electron is not conserved.

Symmetry does not fix the sign of $a$. Take a spherical potential and pure p orbitals $xf(r),\,yf(r),\,zf(r)$ about its centre. Then $\nabla V=V'(r)\,\mathbf r/r$, so $\mathbf A=(V'/r)\,\mathbf r\times\mathbf p$ and $a=\langle V'/r\rangle$. This is positive for an attractive core, where $V$ rises outwards. Near a nucleus $V'/r$ grows as $1/r^3$, so the core region carries great weight. The orbitals need not be pure p. The d-like functions $yz,\,zx,\,xy$ transform like $x,y,z$ under the same rotations, but $L_z(zx)=i\,yz$, so their matrix has the opposite sign, $-\mathbf L$. For $V=r^2/2$ and the orbital $(x+c\,yz)e^{-r^2/2}$ with its cyclic partners, $a=(2-c^2)/(2+c^2)$, which is negative for $c^2>2$ although $V$ is attractive. The sign of $\lambda$ thus depends on the balance of p and d character weighted by the cores, and a crystal with strong d admixture at the band edge can have the doublet on top. We take $\lambda>0$, the case of mainly p-like band edges such as those of Si, Ge and GaAs.

A numerical test used the potential $V=r^2/2+0.1(x^4+y^4+z^4)+0.3\,xyz$ and the orbital $(x+0.4\,yz)(1+0.2\,x^2)e^{-r^2/2}$ with its cyclic partners, all in atomic units. Neither is spherical, and the potential has no inversion centre. Integration gave $\mathbf A=a\mathbf L$ with $a=1.49$. Adding $0.5\,z^2$ to $V$ removes the threefold rotations, and the form is then lost.

### (b) The energies

Define $L_\pm=L_x\pm iL_y$ and $S_\pm=S_x\pm iS_y$. Multiplying out,

$$L_+S_-+L_-S_+=2L_xS_x+2L_yS_y,$$

because the cross terms cancel. Therefore

$$\mathbf L\cdot\mathbf S=L_zS_z+\tfrac12\left(L_+S_-+L_-S_+\right).$$

The suitable orbitals are

$$|{+1}\rangle=-\frac{X+iY}{\sqrt2},\qquad |0\rangle=Z,\qquad |{-1}\rangle=\frac{X-iY}{\sqrt2}.$$

From $L_zX=iY$ and $L_zY=-iX$ one finds $L_z|{\pm1}\rangle=\pm|{\pm1}\rangle$. The cyclic relations $L_xZ=-iY$ and $L_yZ=iX$ give

$$L_+Z=-iY+i(iX)=-(X+iY)=\sqrt2\,|{+1}\rangle,$$

$$L_-Z=-iY-i(iX)=X-iY=\sqrt2\,|{-1}\rangle.$$

Since $L_-$ is the adjoint of $L_+$, it follows that $L_-|{+1}\rangle=\sqrt2\,|0\rangle$ and $L_+|{-1}\rangle=\sqrt2\,|0\rangle$. For the spin, $S_+|{\downarrow}\rangle=|{\uparrow}\rangle$ and $S_-|{\uparrow}\rangle=|{\downarrow}\rangle$.

Each flip term raises one projection by one and lowers the other by one. The sum $m_j=m_l+m_s$ is thus conserved, and the $6\times6$ matrix falls into four blocks.

*$m_j=\pm3/2$.* The states $|{+1}{\uparrow}\rangle$ and $|{-1}{\downarrow}\rangle$ stand alone. The flip terms give zero, and $L_zS_z$ gives $1\cdot\frac12=(-1)(-\frac12)=\frac12$.

*$m_j=+1/2$.* The basis is $|{+1}{\downarrow}\rangle,\ |0{\uparrow}\rangle$. The diagonal elements come from $L_zS_z$ and are $-\frac12$ and $0$. The coupling comes from

$$\tfrac12L_-S_+|{+1}{\downarrow}\rangle=\tfrac12\sqrt2\,|0{\uparrow}\rangle=\frac1{\sqrt2}|0{\uparrow}\rangle.$$

The block is

$$\begin{pmatrix}-\frac12&\frac1{\sqrt2}\\[2pt]\frac1{\sqrt2}&0\end{pmatrix},$$

and its eigenvalues $\kappa$ obey

$$\kappa\left(\kappa+\tfrac12\right)-\tfrac12=\left(\kappa-\tfrac12\right)(\kappa+1)=0.$$

*$m_j=-1/2$.* In the basis $|{-1}{\uparrow}\rangle,\ |0{\downarrow}\rangle$ the diagonal elements are again $-\frac12$ and $0$, and $\frac12L_+S_-$ supplies the same coupling $1/\sqrt2$. The eigenvalues are the same.

The value $\kappa=\frac12$ occurs once in each of the four blocks, and $\kappa=-1$ once in each of the two $2\times2$ blocks. The energies are

$$E_{\rm quartet}=+\frac{\lambda}{2}\ \text{(four states)},\qquad E_{\rm doublet}=-\lambda\ \text{(two states)},$$

$$\boxed{\Delta=E_{\rm quartet}-E_{\rm doublet}=\frac{3\lambda}{2}}$$

For $\lambda>0$ the quartet is higher. It forms the valence-band edge, and the doublet is the top of the split-off band. The mean energy of the six states does not move, since $4(\lambda/2)+2(-\lambda)=0$. This must be so: all diagonal elements of $\mathbf L$ vanish in the basis $X,Y,Z$, so $\mathbf L\cdot\mathbf S$ has zero trace.

### (c) The states

Let an eigenstate in the block $m_j=+1/2$ be $c_1|{+1}{\downarrow}\rangle+c_2|0{\uparrow}\rangle$. The second row of the matrix requires $c_1/\sqrt2=\kappa c_2$.

For $\kappa=-1$ this gives $c_2=-c_1/\sqrt2$. Normalisation, $c_1^2(1+\frac12)=1$, then yields

$$|d\rangle=\sqrt{\tfrac23}\,|{+1}{\downarrow}\rangle-\sqrt{\tfrac13}\,|0{\uparrow}\rangle .$$

For $\kappa=\frac12$ it gives $c_2=\sqrt2\,c_1$ and $c_1^2(1+2)=1$, so

$$|q\rangle=\sqrt{\tfrac13}\,|{+1}{\downarrow}\rangle+\sqrt{\tfrac23}\,|0{\uparrow}\rangle .$$

The states with $m_j=-1/2$ have the same coefficients, with $|{-1}{\uparrow}\rangle$ and $|0{\downarrow}\rangle$ as basis.

The orbital $|{+1}\rangle$ is half $X$ and half $Y$. The doublet state therefore contains $X$, $Y$ and $Z$ with shares $\frac13,\frac13,\frac13$, and favours no cubic axis. The quartet state $|q\rangle$ has shares $\frac16,\frac16,\frac23$, and the states $m_j=\pm3/2$ have $\frac12,\frac12,0$. Members of the quartet thus respond differently to anything that singles out the $z$ axis.

For the total angular momentum $\mathbf J=\mathbf L+\mathbf S$, the two parts commute, so $J^2=L^2+S^2+2\,\mathbf L\cdot\mathbf S$. Here $S^2=\frac34$. Also $L^2=2$, as one sees from

$$L^2X=L_y(-iZ)+L_z(iY)=-i(iX)+i(-iX)=2X,$$

and cyclically for $Y$ and $Z$. Hence $J^2=\frac{11}4+2\kappa$. For $\kappa=\frac12$ this is $\frac{15}4=\frac32\cdot\frac52$, so the quartet has $j=3/2$. For $\kappa=-1$ it is $\frac34=\frac12\cdot\frac32$, so the doublet has $j=1/2$. The degeneracies $2j+1=4$ and $2$ agree with the count in (b).

### (d) One orbital shifted

The states $m_j=\pm3/2$ contain no $Z$ and stay at $\lambda/2$. In each $2\times2$ block the shift adds $D$ to the diagonal element of $|0\rangle$:

$$\begin{pmatrix}-\frac\lambda2&\frac\lambda{\sqrt2}\\[2pt]\frac\lambda{\sqrt2}&D\end{pmatrix},\qquad E^2-\left(D-\tfrac\lambda2\right)E-\tfrac{\lambda D}2-\tfrac{\lambda^2}2=0 .$$

The discriminant is the square of the linear coefficient minus four times the constant term:

$$\left(D-\tfrac\lambda2\right)^2+2\lambda D+2\lambda^2=\left(D+\tfrac\lambda2\right)^2+2\lambda^2 .$$

The levels, each twofold, are therefore

$$E=\frac\lambda2,\qquad E_\pm=\frac12\left[D-\frac\lambda2\pm\sqrt{\left(D+\frac\lambda2\right)^2+2\lambda^2}\,\right].$$

*Small shift, $|D|\ll\lambda$.* The root is $\sqrt{9\lambda^2/4+\lambda D+D^2}\approx 3\lambda/2+D/3$, which gives

$$E_+\approx\frac\lambda2+\frac{2D}3,\qquad E_-\approx-\lambda+\frac D3 .$$

To first order each level moves by $D$ times its $Z$ share from (c). The quartet splits into two pairs separated by $2|D|/3$.

*Large downward shift, $D<0$ and $|D|\gg\lambda$.* The root tends to $-D-\lambda/2$, so $E_+\to-\lambda/2$ and $E_-\to D$. The orbital $Z$ has dropped out. In the remaining pair $X,Y$ only $\lambda L_zS_z$ acts, with values $\pm\lambda/2$. The upper gap tends to $\lambda$, however large the shift.

*Large upward shift, $D\gg\lambda$.* The root tends to $D+\lambda/2$, so $E_+\to D$ and $E_-\to-\lambda/2$. Now $Z$ alone forms the top level, and the pair $X,Y$ below it is again split by $\lambda$.

The same formula holds if the shifted orbital is $(X+Y+Z)/\sqrt3$ instead of $Z$, because $\mathbf L\cdot\mathbf S$ does not change when orbital and spin axes are rotated together.

### (e) Numbers and limits

*Splitting and occupation.* For the silicon-like case the quartet lies at $30/2=15$ meV and the doublet at $-30$ meV, so $\Delta=45$ meV. For the germanium-like case the levels are $100$ and $-200$ meV, and $\Delta=300$ meV. At 300 K, $k_BT=25.85$ meV, so $\Delta/k_BT$ is $1.74$ and $11.6$.

For dilute holes, the occupation of one doublet state relative to one quartet state is $e^{-\Delta/k_BT}$: $0.175$ and $9\times10^{-6}$. If the Fermi level lies at the band edge, a quartet state holds half a hole and the ratio is $2/(e^{\Delta/k_BT}+1)$: $0.30$ and $1.8\times10^{-5}$. These ratios are per state at $\mathbf k=0$; band populations also depend on the masses.

*Strain.* By cubic symmetry, a strain with components $e_{ii}$ along the cubic axes shifts each orbital, to first order, by one constant times the strain along its own axis plus another times the sum of the two transverse strains. Call the difference of these constants $3b$. Then $D=3b(e_{zz}-e_{xx})$ for biaxial strain in the $xy$ plane. With $b=-2$ eV, an in-plane compression of 1.0 % and an expansion of 0.8 % along the normal,

$$D=3(-2\ \text{eV})(0.008+0.010)=-108\ \text{meV}.$$

In the silicon-like case, with energies in meV, the root in (d) is $\sqrt{(-93)^2+2\cdot30^2}\approx102.2$, and $E_+\approx\frac12(-123+102.2)\approx-10.4$. The second level lies 25 meV below the top and the third 128 meV. The upper gap is approaching its limit $\lambda=30$ meV. The second level now has a doublet share of about 46 %, so the quartet is no longer a useful unit. In the germanium-like case the two distances are 63 and 345 meV. The first-order value $2|D|/3=72$ meV is still a fair guide there. Common shifts of all six levels are omitted.

*Finite $\mathbf k$.* To second order in $\mathbf k$, and without spin-dependent terms in $\mathbf k$, cubic symmetry allows three constants. With $\varepsilon=\hbar^2k^2/2m$, where $m$ is the free-electron mass, and $n_i=k_i/k$, the orbital matrix has the elements

$$H_{ii}=-\varepsilon\left[g_1-2g_2+6g_2n_i^2\right],\qquad H_{ij}=-6\varepsilon g_3n_in_j\quad(i\ne j).$$

Along [001] this is a common shift plus $D=-6g_2\varepsilon$ for $Z$. Along [111] the diagonal elements are $-g_1\varepsilon$ and the others $-2g_3\varepsilon$, so $(X+Y+Z)/\sqrt3$ lies lower than the two transverse orbitals by $6g_3\varepsilon$. Part (d) applies in both directions. The upper band there keeps $m_j=\pm3/2$ about $\mathbf k$ and has no doublet share. The second band mixes with the doublet.

The table gives the doublet share, from diagonalising all six states, of a hole lying $k_BT$ from the edge. The constants $(g_1,g_2,g_3)$ are $(4.3,\,0.3,\,1.4)$ for the silicon-like and $(13,\,4,\,5.5)$ for the germanium-like case.

| Direction | Si-like: upper, second | Ge-like: upper, second |
|---|---|---|
| [001] | 0 %, 1.2 % | 0 %, 0.2 % |
| [110] | 22 %, 8 % | 0.9 %, 0.3 % |
| [111] | 0 %, 19 % | 0 %, 0.4 % |

Along [110] the upper band mixes too. The orbitals $(X+Y)/\sqrt2$, $(X-Y)/\sqrt2$ and $Z$ then have the energies $-\varepsilon(g_1+g_2\pm3g_3)$ and $-\varepsilon(g_1-2g_2)$. For the silicon-like constants these are $-8.8\varepsilon$, $-0.4\varepsilon$ and $-3.7\varepsilon$. The two orbitals transverse to $\mathbf k$ are no longer degenerate, so $m_j$ about $\mathbf k$ is not conserved. The silicon-like entries are sensitive to the constants: with $(4.22,\,0.39,\,1.44)$ and $\lambda=29.3$ meV the nonzero shares become 2.1 % along [001], 25 % and 10 % along [110], and 22 % along [111].

*A remote band.* Suppose a second p-like set lies $E=10$ eV higher and is coupled to the first by $\lambda\,\mathbf L\cdot\mathbf S$, with the strength taken equal to $\lambda$ for want of a better estimate. A state with eigenvalue $\kappa$ is pushed down by $(\lambda\kappa)^2/E$ to second order: $\lambda^2/4E$ for the quartet and $\lambda^2/E$ for the doublet. The splitting grows by $3\lambda^2/4E$, which is $0.07$ meV and $3.0$ meV. Relative to $\Delta$ these are about 0.15 % and 1 %. The estimate scales as $1/E$. In a zinc-blende crystal such as GaAs a p-like conduction set lies nearer, at roughly 4 to 5 eV, and the same coupling strength would give about twice as much. In the diamond structure inversion symmetry forbids the coupling to that nearer set, so in zinc-blende it arises only from the difference between the two atoms and is expected to be weaker than $\lambda$. These figures count one assumed set; they are not a bound on the sum over all remote bands.

*The real materials.* The values of $\lambda$ were chosen so that $\Delta$ has the rough size known for silicon (about 0.04 eV) and germanium (about 0.3 eV); GaAs is close to germanium in this respect. The constants $g_i$ and $b$ are rough typical values as well. A strained p-type channel breaks the assumption of cubic symmetry: in the example, 1 % compression turns the zero gap inside the quartet into 25 meV in the silicon-like case and 63 meV in the germanium-like case. The second value depends noticeably on $b$: with $b=-2.9$ eV, closer to values quoted for germanium, the same strain would give about 84 meV. Confinement at an interface also singles out an axis and is not estimated here. Within these estimates, a germanium-like crystal without strain has thermal holes of nearly pure $j=3/2$ character. In a silicon-like crystal at 300 K, the quartet and doublet describe the unstrained band edge at $\mathbf k=0$, but not all of the holes that carry current.

## Values computed for the example and the checks

```
L.S eigenvalues: [-1.  -1.   0.5  0.5  0.5  0.5]
X,Y,Z shares, doublet state: [0.3333 0.3333 0.3333]
X,Y,Z shares, quartet state |m_j|=1/2: [0.1667 0.1667 0.6667]
cubic test potential: a = 1.4915 a.u.
cubic test potential: splitting / a = 1.500000
tetragonal test potential: quartet spread = 0.2916 a.u.
temperature = 300 K, kT = 25.85 meV
strain: b = -2.0 eV, in-plane -1.0 %, normal 0.8 %
strain shift of Z relative to X,Y: D = -108.0 meV
remote p-like set at 10 eV, coupling taken equal to lambda
Si-like: lambda = 30.0 meV, g1,g2,g3 = (4.3, 0.3, 1.4)
  quartet 15.0 meV, doublet -30.0 meV
  splitting = 45.0 meV = 1.74 kT
  hole occupation doublet/quartet, dilute: 0.175
  same ratio, Fermi level at the edge: 0.298
  doublet share at kT, [001]: upper band 0.00 %, second band 1.15 %
  doublet share at kT, [110]: upper band 22.44 %, second band 7.93 %
  doublet share at kT, [111]: upper band 0.00 %, second band 19.17 %
  strained: second level 25.4 meV, third 127.6 meV below top
  change of splitting by remote set: 0.067 meV
Ge-like: lambda = 200.0 meV, g1,g2,g3 = (13.0, 4.0, 5.5)
  quartet 100.0 meV, doublet -200.0 meV
  splitting = 300.0 meV = 11.60 kT
  hole occupation doublet/quartet, dilute: 9.12e-06
  same ratio, Fermi level at the edge: 1.82e-05
  doublet share at kT, [001]: upper band 0.00 %, second band 0.24 %
  doublet share at kT, [110]: upper band 0.91 %, second band 0.32 %
  doublet share at kT, [111]: upper band 0.00 %, second band 0.36 %
  strained: second level 62.5 meV, third 345.5 meV below top
  change of splitting by remote set: 2.999 meV
```
